# Nitrogen consumed by titanium nitride growth at a given ion current

## Question

I am stuck on an exercise about reactive sputtering. A titanium target is struck by 1 A of ions and emits 0.5 titanium atoms per ion. I have to show that growing stoichiometric titanium nitride, TiN, from this titanium consumes about 3.5 standard cubic centimetres per minute (sccm) of nitrogen.

I turned the current into ions per second, took half of that as titanium atoms per second, and gave each titanium atom one nitrogen. That gave me about 7 sccm. Where does the other factor of two come from? And if the answer is 3.5 sccm, is that what I should set on the nitrogen flow controller of a sputtering chamber running at 1 A?

## Answer

Your titanium count is right. The missing factor is that the flow controller counts molecules, and each N$_2$ molecule brings two nitrogen atoms. The second question has a different answer from the first: 3.5 sccm is what the film takes up, under conditions that a real target may not meet.

### The count

Let $I$ be the current carried by the ions and $Y$ the number of titanium atoms emitted per ion. I assume singly charged ions, so each brings one elementary charge $e$. The ion rate is

$$\frac{I}{e}=\frac{1\ \mathrm{A}}{1.602\times10^{-19}\ \mathrm{C}}=6.24\times10^{18}\ \mathrm{s^{-1}},$$

and the titanium rate is

$$R=\frac{YI}{e}=0.5\times6.24\times10^{18}\ \mathrm{s^{-1}}=3.12\times10^{18}\ \mathrm{s^{-1}}.$$

Stoichiometric TiN holds one nitrogen atom per titanium atom, so nitrogen atoms are also needed at the rate $R$. The reaction is

$$\mathrm{Ti}+\tfrac12\,\mathrm{N_2}\rightarrow\mathrm{TiN},$$

so the molecular rate is $R/2=1.560\times10^{18}\ \mathrm{s^{-1}}$.

An sccm is also a molecular rate. It is the number of ideal-gas molecules in 1 cm$^3$ at a standard temperature $T_0$ and pressure $p_0$, delivered each minute. With $T_0=273.15$ K and $p_0=1$ atm $=101325$ Pa, the ideal-gas law gives

$$N_1=\frac{p_0\,(10^{-6}\ \mathrm{m^3})}{k_BT_0}=2.687\times10^{19},$$

$$1\ \mathrm{sccm}=\frac{N_1}{60\ \mathrm{s}}=4.478\times10^{17}\ \mathrm{s^{-1}}.$$

The consumption is therefore

$$q=\frac{1.560\times10^{18}}{4.478\times10^{17}}\ \mathrm{sccm}=3.48\ \mathrm{sccm}\approx3.5\ \mathrm{sccm}.$$

In symbols, the standard volume of gas used per unit time is the molecular rate times the standard volume per molecule, $k_BT_0/p_0$:

$$q=\frac{R}{2}\,\frac{k_BT_0}{p_0}=\frac{YI\,k_BT_0}{2e\,p_0}.$$

In SI units this comes out in m$^3$/s; multiplying by $6\times10^7$ converts it to cm$^3$/min. For a film TiN$_x$, each titanium atom takes $x$ nitrogen atoms, and the consumption becomes $xq$.

The standard state matters at this precision. The same molecular rate reads 3.53 cm$^3$/min if the standard is 0 °C and 1 bar, and 3.74 cm$^3$/min if it is 20 °C and 1 atm. The chamber temperature does not enter this conversion.

### What the count assumes

All emitted titanium must be nitrided, including the part that lands on walls and shields. Titanium that returns to the target is ignored.

The current must be the ion current. If each ion releases $\gamma$ secondary electrons from the target, the discharge current is $I_d=I(1+\gamma)$, because electrons leaving and positive ions arriving carry current in the same direction. For $I_d=1$ A and an assumed $\gamma=0.1$, the ion current is $1/1.1=0.909$ A and the consumption falls to 3.17 sccm.

Finally, $Y$ must be the yield in force while the nitride grows. This condition is the serious one, and a model of the surfaces shows why.

### Following the nitrogen from gas to film

First we need the rate at which N$_2$ strikes a surface. For molecules of mass $m$, number density $n$ and temperature $T$, the Maxwell distribution of the velocity component $v$ towards the surface gives

$$F=n\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty v\,e^{-mv^2/2k_BT}\,dv.$$

The integral equals $k_BT/m$. Substituting it, and then $n=p/k_BT$, we get

$$F=n\sqrt{\frac{k_BT}{2\pi m}}=\frac{p}{\sqrt{2\pi mk_BT}}.$$

Let a fraction $t$ of the target and a fraction $c$ of the collecting surfaces be nitrided, with areas $A_t$ and $A_c$. A molecule striking a bare site sticks with probability $a$ and supplies two atoms. Bare target emits $Y_m$ titanium atoms per ion; nitrided target emits $Y_c$, each accompanied by one nitrogen atom. The two streams leaving the target are

$$M=\frac{I}{e}Y_m(1-t),\qquad C=\frac{I}{e}Y_c\,t.$$

On the target, nitrogen arriving from the gas balances nitrogen sputtered away:

$$2aFA_t(1-t)=C.$$

On the collector, gas and arriving nitride convert bare sites, while arriving metal buries nitrided ones:

$$2aFA_c(1-c)+C(1-c)=Mc.$$

Nitride landing on nitride, or metal landing on metal, changes no coverage. Adding the two balances and moving $C(1-c)$ to the right gives

$$2aF\big[A_t(1-t)+A_c(1-c)\big]=C+Mc-C(1-c)=c(M+C).$$

The left side is the number of nitrogen atoms taken from the gas per second. The molecular uptake is half of it:

$$U=\frac{c(M+C)}{2}.$$

In the steady state the target stores no further nitrogen, so all this nitrogen enters the film. The titanium arrives at the rate $M+C$, and hence the film has N/Ti $=2U/(M+C)=c$.

If the two yields are equal, $Y_m=Y_c=Y$, then $M+C=YI/e=R$ at any target coverage. With ample nitrogen $c\to1$, and $U\to R/2$, which is the simple count again.

### Consumption is not the feed

The pump also removes nitrogen. At pumping speed $S$ and chamber pressure $p$, it takes $pS/k_BT$ molecules per second, so a steady feed must equal

$$Q=U+\frac{pS}{k_BT}.$$

Take an N$_2$ partial pressure of 0.5 mTorr, a gas temperature of 300 K and $S=50$ L/s. The pump load is 1.80 sccm. Supplying the stoichiometric film as well requires about $3.48+1.80=5.28$ sccm.

To see what this feed does, I let the coverages and the pressure evolve numerically from bare surfaces and a chamber without nitrogen until they were steady. I used $A_t=50$ cm$^2$, $A_c=1000$ cm$^2$, $a=0.5$ and a yield of 0.5 for both target states. The pressure settled at 0.504 mTorr and the film at N/Ti $=0.996$. The pressure is slightly above 0.5 mTorr because the film is slightly short of nitrogen, and the pump must take what the film leaves.

With a feed of 2.0 sccm and everything else unchanged, the film reached N/Ti $=0.56$ at a pressure of about 0.01 mTorr. Nearly all the gas entered the film, so the ratio is close to $2.0/3.48=0.57$; the pump took the small remainder.

### When the target itself becomes nitrided

Now let the nitrided target emit less, $Y_c=0.1$, keeping $Y_m=0.5$, the ion current, the areas and the sticking probability fixed. The steady balances can be solved directly:

$$t=\frac{2aFA_t}{2aFA_t+Y_cI/e},\qquad c=\frac{2aFA_c+C}{2aFA_c+C+M}.$$

Raising the pressure raises both coverages. It improves the film's stoichiometry, but it also reduces the titanium supply. The mean yield below is $(M+C)e/I$.

| N$_2$ pressure (mTorr) | $t$ | N/Ti | Mean yield | Uptake (sccm) |
|---:|---:|---:|---:|---:|
| 0.005 | 0.13 | 0.42 | 0.45 | 1.32 |
| 0.03 | 0.48 | 0.88 | 0.31 | 1.89 |
| 0.5 | 0.94 | 1.00 | 0.12 | 0.87 |

The uptake rises and then falls. At low pressure the film lacks nitrogen; at high pressure it lacks titanium to bind the nitrogen. In the high-pressure limit $t$ and $c$ approach 1, and the uptake approaches $Y_cI/(2e)$, one fifth of 3.48 sccm, or 0.70 sccm. Since $c<1$ and $M+C<Y_mI/e$ at any non-zero pressure when $Y_c<Y_m$, this model never reaches the 3.48 sccm calculated from the bare-metal yield.

This changes the outcome of the 5.28 sccm feed. At 0.5 mTorr the film and pump together would remove $0.87+1.80=2.67$ sccm, so the pressure must rise further. Above 0.5 mTorr the uptake lies between 0.70 and 0.87 sccm, leaving 4.4 to 4.6 sccm for the pump. Its load is 3.59 sccm per mTorr, so the pressure settles between about 1.2 and 1.3 mTorr.

A smaller feed may not fix the state at all. Between about 0.02 and 0.12 mTorr the uptake falls faster with pressure than the pump load rises. If the pressure drifts up there, film and pump together remove less gas, and the pressure climbs further. At $S=50$ L/s a fixed feed therefore cannot hold the middle row of the table. At 1.95 sccm the model settles at 0.014 mTorr with N/Ti $=0.72$ if it starts from bare surfaces without nitrogen, but at 0.26 mTorr with N/Ti close to 1 if it starts from nitrided surfaces at 3 mTorr. This dependence on history is called hysteresis. It depends on the pump as well as the target. The steepest fall of the uptake in this model is about 10 sccm per mTorr, so above a pumping speed of about 140 L/s the pump load rises faster than the uptake falls at every pressure, and each feed then fixes a single state.

### Beside a real chamber

The numbers describe a small laboratory magnetron. A yield near 0.5 is a rough value for clean titanium under argon ions of about 500 eV; it is lower at lower energies. The sticking probability and nitride yield are assumed round values, and 50 L/s suits a small or throttled pump; a larger pumping speed raises the pump load in proportion. If the titanium emitted at yield 0.5 spreads evenly over 1000 cm$^2$, a rough TiN density of 5.4 g/cm$^3$ gives a growth rate of

$$\frac{R(m_{\mathrm{Ti}}+m_{\mathrm N})}{\rho A_c}\approx0.59\ \mathrm{nm/s}.$$

The assumption with the largest effect in these examples is that the metal yield survives in nitrogen. In the model at 0.5 mTorr, its failure lowers the consumption from about 3.5 to 0.9 sccm, a factor of four. That factor is an estimate: real ion bombardment is uneven across the target, and ions can implant nitrogen, which the model omits.

So your exercise is correct as worded: titanium that is actually emitted at 0.5 atoms per ion needs about 3.5 sccm to become TiN. For the flow controller, you need the yield under the chosen gas conditions, and you must add the pump load. That sum is the feed the chosen state needs; where hysteresis occurs, setting it does not guarantee that state, and the feed may have to be adjusted continuously to hold the pressure.
